# What polynomial preconditioning can and cannot save in conjugate gradients: a program that tests the result

```python
"""Matrix-vector products in polynomially preconditioned conjugate gradients.

Result under test: for symmetric positive definite A and zero start, k steps of
CG preconditioned by s(A), deg s = d-1, cost k*d products with A, and their
A-norm error is never below that of exact unrestarted CG after k*d products.
Also tested: the limits of this result (residual norm, restarts, rounding).

Symbols: d = products per outer step, kappa = condition number,
A-norm of e = sqrt(e.A e), error = solution - iterate (relative to solution).
The oscillator Hamiltonian is in Hartree atomic units.
"""
from types import SimpleNamespace
import numpy as np
import mpmath as mp


def pcg(apply_a, rhs, solution, precondition=None, tol=1e-8,
        max_outer=5000, restart=0, reorthogonalize=False):
    """Preconditioned CG; products and inner products of the method are counted.
    The error and residual norms are diagnostics and are not counted."""
    count = {"products": 0, "dots": 0}

    def matvec(v):
        count["products"] += 1
        return apply_a(v)

    def dot(u, v):
        count["dots"] += 1
        return np.dot(u, v)

    def a_norm(e):
        return abs(np.dot(e, apply_a(e))) ** 0.5

    def two_norm(v):
        return np.dot(v, v) ** 0.5

    prec = precondition or (lambda v, mv: v)
    x, r = rhs * 0, rhs.copy()
    scale_e, scale_r = a_norm(solution), two_norm(rhs)
    errors, residuals = [1.0], [1.0]
    basis = [r / scale_r]
    z = prec(r, matvec)
    p, rz = z, dot(r, z)
    for k in range(1, max_outer + 1):
        ap = matvec(p)
        alpha = rz / dot(p, ap)
        x = x + alpha * p
        r = r - alpha * ap
        if reorthogonalize:
            q = np.array(basis)
            for _ in range(2):
                r = r - q.T @ (q @ r)
            basis.append(r / two_norm(r))
        errors.append(float(a_norm(solution - x) / scale_e))
        residuals.append(float(two_norm(r) / scale_r))
        if errors[-1] < tol or k == max_outer:
            break
        z = prec(r, matvec)
        rz_new = dot(r, z)
        beta = 0 if restart and k % restart == 0 else rz_new / rz
        p, rz = z + beta * p, rz_new
    return SimpleNamespace(x=x, errors=errors, residuals=residuals, outer=k,
                           products=count["products"], dots=count["dots"])


def chebyshev(d, low, high):
    """Return v -> s(A) v by d steps of Chebyshev iteration (d-1 products)."""
    theta, delta = (high + low) / 2, (high - low) / 2

    def apply(v, matvec):
        sigma = theta / delta
        rho = 1 / sigma
        step = v / theta
        z, res = step, v
        for _ in range(d - 1):
            res = res - matvec(step)
            rho_new = 1 / (2 * sigma - rho)
            step = rho_new * rho * step + 2 * rho_new / delta * res
            z, rho = z + step, rho_new
        return z
    return apply


# ---- harmonic oscillator on a grid ----
n, h = 400, 0.1
grid = (np.arange(n) - (n - 1) / 2) * h
ham = (np.diag(1 / h**2 + 0.5 * grid**2)
       - 0.5 / h**2 * (np.eye(n, k=1) + np.eye(n, k=-1)))
eigval, eigvec = np.linalg.eigh(ham)
low, high = eigval[0], eigval[-1]
assert low > 0
rhs = np.random.default_rng(7).standard_normal(n)
solution = np.linalg.solve(ham, rhs)


def apply_h(v):
    return ham @ v


tol = 1e-8
exact_cg = pcg(apply_h, rhs, solution, tol=1e-10, max_outer=n - 1,
               reorthogonalize=True)
exact_count = next(i for i, e in enumerate(exact_cg.errors) if e < tol)
plain = pcg(apply_h, rhs, solution, tol=tol)
assert plain.products >= exact_count

print(f"grid points {n}, spacing {h} bohr")
print(f"lowest eigenvalue of H  {low:.5f} hartree")
print(f"highest eigenvalue of H {high:.3f} hartree")
kappa = high / low
print(f"condition number of H   {kappa:.1f}")
print(f"target relative A-norm error {tol:.0e}")
print(f"reorthogonalized CG: products {exact_count}")
print(f"plain CG: products {plain.products}, inner products {plain.dots}")
budget = 96
print(f"reorthogonalized CG: error at {budget} products "
      f"{exact_cg.errors[budget]:.3e}")

# ---- explicit Krylov basis and Galerkin solution ----
m = 24
krylov = np.zeros((n, m))
krylov[:, 0] = rhs / np.linalg.norm(rhs)
for j in range(1, m):
    v = ham @ krylov[:, j - 1]
    for _ in range(2):
        v -= krylov[:, :j] @ (krylov[:, :j].T @ v)
    krylov[:, j] = v / np.linalg.norm(v)
galerkin = krylov @ np.linalg.solve(krylov.T @ ham @ krylov, krylov.T @ rhs)
err = solution - galerkin
galerkin_error = np.sqrt(err @ ham @ err / (solution @ ham @ solution))
assert abs(galerkin_error / exact_cg.errors[m] - 1) < 1e-7

# ---- Chebyshev preconditioners ----
theta, delta = (high + low) / 2, (high - low) / 2
for d in (2, 4, 8, 16):
    prec = chebyshev(d, low, high)
    t_d = np.cosh(d * np.arccosh(theta / delta))
    arg = np.clip((theta - eigval) / delta, -1, 1)
    mapped = 1 - np.cos(d * np.arccos(arg)) / t_d
    assert mapped.min() > 0
    spectral = eigvec @ (mapped / eigval * (eigvec.T @ rhs))
    recurrence = prec(rhs, apply_h)
    assert np.linalg.norm(spectral - recurrence) < 1e-9 * np.linalg.norm(spectral)
    kappa_d = mapped.max() / mapped.min()
    assert abs(kappa_d / ((t_d + 1) / (t_d - 1)) - 1) < 0.02
    assert d * np.sqrt(kappa_d) >= np.sqrt(kappa)

    run = pcg(apply_h, rhs, solution, prec, tol=tol)
    assert run.errors[-1] < tol
    assert run.products == d * run.outer and run.dots == 2 * run.outer
    assert run.products >= exact_count
    compared = 0
    for k in range(1, run.outer + 1):
        if k * d < len(exact_cg.errors):
            assert run.errors[k] >= exact_cg.errors[k * d] * (1 - 1e-6)
            compared += 1
    assert compared > 5

    iterate = pcg(apply_h, rhs, solution, prec, max_outer=m // d).x
    coeff = krylov.T @ iterate
    if m % d == 0:
        outside = np.linalg.norm(iterate - krylov @ coeff)
        assert outside < 1e-10 * np.linalg.norm(iterate)
        assert abs(coeff[-1]) > 1e-7 * np.linalg.norm(iterate)
    print(f"d={d}: kappa {kappa_d:.2f}, outer steps {run.outer}, "
          f"products {run.products}, inner products {run.dots}")
    print(f"d={d}: error at {budget} products {run.errors[budget // d]:.3e}")

# ---- equality case: s(A) b equals the fourth CG iterate ----
z = pcg(apply_h, rhs, solution, max_outer=4).x
alpha = (rhs @ z) / (z @ ham @ z)
assert abs(alpha - 1) < 1e-10
print(f"equality case: first step length {alpha:.10f}")

# ---- restarts: the search direction is discarded every ten outer steps ----
restart = 10
restarted = pcg(apply_h, rhs, solution, tol=tol, restart=restart)
restarted_poly = pcg(apply_h, rhs, solution, chebyshev(8, low, high),
                     tol=tol, restart=restart)
assert restarted.errors[-1] < tol and restarted_poly.errors[-1] < tol
assert restarted_poly.products < restarted.products
assert restarted_poly.products >= exact_count
print(f"restart every {restart} outer steps, d=1: products {restarted.products}")
print(f"restart every {restart} outer steps, d=8: "
      f"products {restarted_poly.products}")

# ---- residual norm: a three-dimensional counterexample ----
small = np.array([1.0, 10.0, 100.0])
small_rhs = np.array([1.0, 0.1, 0.003])


def apply_small(v):
    return small * v


cg3 = pcg(apply_small, small_rhs, small_rhs / small, tol=0, max_outer=3)
poly3 = pcg(apply_small, small_rhs, small_rhs / small,
            lambda v, mv: 110.0 * v - mv(v), tol=0, max_outer=1)
assert poly3.products == 2
assert poly3.residuals[1] < cg3.residuals[2]
assert poly3.errors[1] > cg3.errors[2]
res_tol = 0.8
cg3_count = next(i for i, v in enumerate(cg3.residuals) if v < res_tol)
assert poly3.residuals[1] < res_tol and cg3_count > poly3.products
print("3x3 case, CG relative residuals after 1, 2 products: "
      f"{cg3.residuals[1]:.4f}, {cg3.residuals[2]:.4f}")
print("3x3 case, polynomial relative residual after 2 products: "
      f"{poly3.residuals[1]:.4f}")
print("3x3 case, relative A-norm errors after 2 products: "
      f"CG {cg3.errors[2]:.4f}, polynomial {poly3.errors[1]:.4f}")
print(f"3x3 case, products to relative residual {res_tol}: "
      f"CG {cg3_count}, polynomial {poly3.products}")

# ---- rounding: separated large eigenvalues delay computed CG ----
size, lam_min, lam_max, ratio = 30, 0.1, 1000.0, 0.8
index = np.arange(size)
lam = lam_min + index / (size - 1) * (lam_max - lam_min) * ratio**(size - 1 - index)
ones = np.ones(size)
tight = 1e-10
double_cg = pcg(lambda v: lam * v, ones, ones / lam, tol=tight)
mp.mp.dps = 100
lam_mp = np.array([mp.mpf(float(v)) for v in lam], dtype=object)
ones_mp = np.array([mp.mpf(1) for _ in lam], dtype=object)
long_cg = pcg(lambda v: lam_mp * v, ones_mp, ones_mp / lam_mp,
              tol=tight, max_outer=size)
double_poly = pcg(lambda v: lam * v, ones, ones / lam,
                  chebyshev(4, lam.min(), lam.max()), tol=tight)
assert long_cg.errors[-1] < tight and double_cg.errors[-1] < tight
assert double_poly.errors[-1] < tight
assert double_cg.products > size >= long_cg.products
assert double_poly.products >= long_cg.products
print(f"rounding case: size {size}, eigenvalues {lam.min():.1f} to "
      f"{lam.max():.0f}, ratio parameter {ratio}, target error {tight:.0e}")
print(f"rounding case: products, CG with {mp.mp.dps} digits {long_cg.products}")
print(f"rounding case: products, CG in double precision {double_cg.products}")
print("rounding case: products, Chebyshev d=4 in double precision "
      f"{double_poly.products}")

print("all good")
```

Printed output:

```
grid points 400, spacing 0.1 bohr
lowest eigenvalue of H  0.49969 hartree
highest eigenvalue of H 387.491 hartree
condition number of H   775.5
target relative A-norm error 1e-08
reorthogonalized CG: products 108
plain CG: products 108, inner products 216
reorthogonalized CG: error at 96 products 4.742e-07
d=2: kappa 194.37, outer steps 57, products 114, inner products 114
d=2: error at 96 products 1.754e-06
d=4: kappa 49.09, outer steps 62, products 248, inner products 124
d=4: error at 96 products 7.017e-04
d=8: kappa 12.78, outer steps 32, products 256, inner products 64
d=8: error at 96 products 9.123e-04
d=16: kappa 3.71, outer steps 16, products 256, inner products 32
d=16: error at 96 products 1.118e-03
equality case: first step length 1.0000000000
restart every 10 outer steps, d=1: products 726
restart every 10 outer steps, d=8: products 272
3x3 case, CG relative residuals after 1, 2 products: 0.8612, 1.2859
3x3 case, polynomial relative residual after 2 products: 0.7537
3x3 case, relative A-norm errors after 2 products: CG 0.1810, polynomial 0.2481
3x3 case, products to relative residual 0.8: CG 3, polynomial 2
rounding case: size 30, eigenvalues 0.1 to 1000, ratio parameter 0.8, target error 1e-10
rounding case: products, CG with 100 digits 30
rounding case: products, CG in double precision 62
rounding case: products, Chebyshev d=4 in double precision 160
all good
```
